Bounding the Equivalent Oxide Thickness of a Columnar High-k Film

**Problem**

A gate dielectric consists of t = 1 nm of silicon dioxide, with relative permittivity k₀ = 3.9, covered by a film of thickness h = 2 nm. The film is made of vertical columns that run through its full thickness. Half of its area has permittivity k₁ = 20 and the other half k₂ = 40. The widths and the arrangement of the columns are unknown.

The equivalent oxide thickness (EOT) is the thickness of a uniform silicon dioxide layer with the same capacitance per area. It is claimed that the EOT of this stack lies between 1.260 and 1.285 nm.

(a) Derive a lower and an upper bound on the EOT that hold for every arrangement of the columns, and judge the claim.

(b) Find how the EOT moves between the bounds as the columns are widened.

(c) Decide whether the distance between the bounds is a fair measure of the uncertainty in a real gate stack.

Treat the silicon surface and the gate as flat equipotentials and the dielectrics as linear, local and isotropic. No flux leaves through the side walls of the region considered.

**Solution**

**Conventions**

The algebra is in atomic units, where D = −k∇φ and the charge on an electrode is the flux of D through it divided by 4π. The height z runs from 0 at the silicon to t + h at the gate. A uniform layer of thickness d has C/A = k/(4πd), so the definition of the EOT reads

C/A = k₀/(4π EOT), or EOT = k₀A/(4πC).

A large capacitance means a small EOT. An upper bound on C is therefore a lower bound on the EOT. Two lengths will recur, the oxide equivalents of the film in each kind of column:

s₁ = k₀h/k₁ = 3.9 × 2/20 = 0.390 nm
s₂ = k₀h/k₂ = 3.9 × 2/40 = 0.195 nm

**(a) The lower bound on the EOT**

Let φ be the true potential, equal to 0 on the silicon and 1 on the gate. The stored energy is C/2 at unit voltage, and it is also (1/8π)∫k|∇φ|² dV. Hence

C = (1/4π) ∫ k|∇φ|² dV.

Replace φ by a continuous trial potential φ + η with the same electrode values, so that η = 0 on both electrodes. Then

∫k|∇φ + ∇η|² = ∫k|∇φ|² + 2∫k∇φ·∇η + ∫k|∇η|².

Integration by parts turns the cross term into a surface integral of ηk∂φ/∂n minus a volume integral of η∇·(k∇φ). The volume integral vanishes because ∇·D = 0. The surface integral vanishes on the electrodes, where η = 0, and on the side walls, where no flux passes. At internal boundaries the two sides cancel, since η and the normal component of D are continuous. The last term is not negative, so every trial potential gives a value at or above the true C. This is the Dirichlet principle.

Choose a trial that depends on z alone and is linear in each layer, with a drop v across the oxide and 1 − v across the film. The field in the film is the same in all columns, so only the mean permittivity k̄ = (k₁ + k₂)/2 = 30 enters:

C/A ≤ (1/4π)[a v² + b(1 − v)²], with a = k₀/t and b = k̄/h.

The best v makes the derivative zero:

av = b(1 − v), so v = b/(a + b).

Inserting it gives

av² + b(1 − v)² = (ab² + ba²)/(a + b)² = ab/(a + b).

With EOT = k₀A/(4πC) this becomes

EOT ≥ k₀(1/a + 1/b) = t + k₀h/k̄ ≡ L.

For the stack, a = 3.9 nm⁻¹ and b = 15 nm⁻¹, so v = 15/18.9 = 0.794, and

L = 1 + 3.9 × 2/30 = 1.260 nm = 12.60 Å.

This is the limit of full lateral coupling. It is the EOT the stack would have if a thin conducting sheet lay between oxide and film and made that interface an equipotential. The columns would then act in parallel, and the oxide in series with all of them.

**The upper bound on the EOT**

For a bound from the other side, vary the flux instead of the potential. Let Φ = 4πQ be the total flux between the electrodes when they carry charges ±Q. The energy Q²/(2C) equals (1/8π)∫D²/k dV, so

1/C = (4π/Φ²) ∫ D²/k dV.

Add to the true D a field δ with ∇·δ = 0, no net flux through either electrode and no flux through the side walls. The cross term is

2∫D·δ/k = −2∫∇φ·δ = −2∮φ δ·n dS + 2∫φ∇·δ dV = 0.

The surface integral vanishes because φ is constant on each electrode and the net flux of δ there is zero. What remains, ∫δ²/k, is not negative. Every divergence-free trial flux with the right total therefore gives a value at or above the true 1/C. This is the Thomson principle.

Choose a vertical flux that is uniform within each kind of column and continues straight down through the oxide. It may jump at a column wall without violating ∇·D = 0, because it runs parallel to the wall. Let a fraction q of Φ pass through the k₁ columns. Each kind occupies an area A/2, so the flux densities are 2qΦ/A and 2(1 − q)Φ/A. With

rᵢ = t/k₀ + h/kᵢ = (t + sᵢ)/k₀

the integral is

∫D²/k dV = (A/2)(2Φ/A)²[q²r₁ + (1 − q)²r₂] = (2Φ²/A)[q²r₁ + (1 − q)²r₂].

The minimum lies at qr₁ = (1 − q)r₂, so q = r₂/(r₁ + r₂), and the bracket becomes r₁r₂/(r₁ + r₂). Therefore

1/C ≤ (8π/A) r₁r₂/(r₁ + r₂),

EOT ≤ 2k₀ r₁r₂/(r₁ + r₂) = 2(t + s₁)(t + s₂)/(2t + s₁ + s₂) ≡ U.

U is the harmonic mean of the EOTs of the two separate stacks, 1.390 nm and 1.195 nm:

U = 2 × 1.390 × 1.195/2.585 = 1.2851 nm = 12.851 Å.

The flux fraction in the k₁ columns is q = 1.195/2.585 = 0.462. This is the limit of no lateral coupling: each column, with the oxide beneath it, is a separate capacitor, as if vertical walls kept the flux from spreading sideways.

**Judging the claim**

The lower figure, 1.260 nm, is correct. The upper bound is 1.285145 nm, which rounds to 1.285 but lies above it. As a strict inequality the claim is therefore false for sufficiently wide columns, as part (b) confirms. A ceiling with three decimals has to be rounded upward:

1.260 nm ≤ EOT < 1.286 nm.

The extra digits settle the inequality within the model; they are not a measurable precision.

**The distance between the bounds**

Write S = s₁ + s₂ and P = s₁s₂. Since k₀h/k̄ = 2P/S,

U − L = 2(t² + tS + P)/(2t + S) − t − 2P/S.

Over the common denominator S(2t + S), the numerator is

2S(t² + tS + P) − (tS + 2P)(2t + S)
= 2t²S + 2tS² + 2PS − 2t²S − tS² − 4tP − 2PS
= t(S² − 4P) = t(s₁ − s₂)².

Thus

U − L = t(s₁ − s₂)²/[(s₁ + s₂)(2t + s₁ + s₂)].

For the stack this is 0.195²/(0.585 × 2.585) = 0.0251 nm. The difference vanishes when k₁ = k₂. It also vanishes when t = 0, because the columns then touch both electrodes and are in parallel whatever their width. The oxide matters because it lets the potential at the bottom of the film differ from column to column.

In capacitance, the bounds correspond to 2.741 and 2.687 μF/cm². The larger exceeds the smaller by 2.0% of the smaller.

**(b) Dependence on column width**

Keep the pattern, the layer thicknesses and the permittivities fixed, and stretch the pattern sideways in proportion to a typical column width w. With lateral coordinates X = x/w and Y = y/w, the Dirichlet principle for a cell of unit area in X and Y reads

C/A = (1/4π) min ∫ k[(φ_X² + φ_Y²)/w² + φ_z²] dX dY dz,

where subscripts denote derivatives. For any given trial function the integral cannot grow when w grows, so neither can its minimum. Hence C/A cannot rise, and the EOT cannot fall, as a pattern is widened.

Both bounds are approached; the narrow limit is shown here for straight stripes. For wide columns, use the potential of the separate stacks away from the column walls and join the two solutions smoothly over a fixed distance ℓ around each wall. The joining regions cost a finite energy per length of wall and fill a fraction of the area of order ℓ/w. The capacitance thus exceeds its uncoupled value by at most a term of order 1/w, and the EOT tends to U.

For narrow columns, take straight stripes of width w and a trial flux. Let D̄ be the mean flux density and f = k/k̄ − 1, which is −1/3 or +1/3. High in the film, let the vertical flux be D̄(1 + f), as for equal fields in parallel columns. Within a height w above the oxide, let it be

D_z = D̄[1 + f(x)(z − t)/w], D_x = −D̄F(x)/w, with F′ = f.

Then ∂D_x/∂x + ∂D_z/∂z = −D̄f/w + D̄f/w = 0, and the flux enters the oxide uniformly. Choose F = 0 at the middle of a column. It is then zero at the middle of every column, because the contributions of f from neighbouring half-columns cancel. Since F is at most of order w, D_x is at most of order D̄. The rearrangement is confined to a height w and costs an energy of order w, so the EOT tends to L.

For alternating stripes of equal width, the field equation was solved with finite elements in two ways. An approximate potential gives a lower bound on the EOT by the Dirichlet principle, and an approximate flux gives an upper bound by the Thomson principle. The two differ by less than 0.00001 nm at every width computed:

- 1 nm stripes: EOT = 1.2638 nm
- 2 nm stripes: EOT = 1.2676 nm
- 5 nm stripes: EOT = 1.2755 nm
- 10 nm stripes: EOT = 1.2802 nm
- 20 nm stripes: EOT = 1.2826 nm
- 1000 nm stripes: EOT = 1.2851 nm

The last value lies above 1.285 nm, so the unrounded claim does fail, but only for very wide columns: for wide stripes U − EOT is about 0.050 nm²/w, and the EOT passes 1.285 nm near w = 345 nm, more than a hundred times the film thickness. Stripes 5 nm wide have covered 0.0155/0.0251, or about 62%, of the way from L to U. These figures belong to stripes. A checkerboard of square columns has twice the wall length per area and couples more strongly: squares 5 nm wide give about 1.271 nm, roughly 45% of the way. The distance to U halves from 0.0050 to 0.0025 nm between 10 and 20 nm, in line with the 1/w estimate. At the other end, stripes much narrower than 1 nm serve to approach a mathematical limit; a local permittivity has no clear meaning there.

The bounds do not need a regular pattern. Stripes of widths 1, 4, 3, 2 and 2 nm, with permittivities 20, 40, 20, 40 and 20 between reflecting side walls, have equal total areas of each kind. Their EOT is 1.271 nm, inside the bounds.

Nor do they need an isotropic film, provided that a principal axis of the permittivity lies along z. Neither trial has a lateral field in the film, so the lateral permittivity never enters. Tripling it for the 5 nm stripes, with all else fixed, lowers the EOT from 1.2755 to 1.2708 nm: the coupling is stronger, and the bounds stay where they were.

The columns must cross the whole film, however. If the same two materials form horizontal layers of 1 nm each, all layers are in series and

EOT = 1 + 3.9 × (1/20 + 1/40) = 1.2925 nm,

which lies above U. Knowing the volume fractions without the geometry is not enough for the upper bound. The lower bound survives: the trial potential that is linear in z sees only the volume mean of the permittivity, so EOT ≥ L holds for any arrangement of the two materials in equal volumes within the film.

**(c) Comparison with a real gate stack**

The parameters are round values in the rough regime of a hafnium-dioxide-based film on oxidised silicon. A permittivity near 20 is typical of such films, while 40 is at the high end and stands for grains of a higher-permittivity phase. An oxide of 1 nm is thick for an advanced logic transistor. Of the effects estimated here, the largest on the measured capacitance comes from the assumed equipotential at the silicon surface, because mobile charge in silicon sits at a finite depth. If that depth is roughly 1 nm and the silicon permittivity is 11.7, it acts as a series layer with an oxide equivalent of

3.9 × 1/11.7 = 0.333 nm.

Treated as a uniform layer added to t, it puts the bounds on k₀A/(4πC) at 1.593 and 1.620 nm, a shift of about thirteen times U − L. This quantity is the capacitance-equivalent thickness, not the EOT: a reference layer of silicon dioxide on silicon carries the same series layer. Subtracting the 0.333 nm leaves bounds of 1.260 and 1.287 nm on the EOT. An EOT extracted from a measured capacitance inherits the error of this correction, and an error of 0.1 nm in the depth gives 0.033 nm, already more than U − L.

The material inputs matter as well. The following shifts are in L, with the other inputs fixed:

- An interlayer permittivity of 5 instead of 3.9, as a partly intermixed oxide might have, changes L by −0.220 nm.
- Film permittivities that are both 10% lower change it by +0.029 nm.
- A temperature rise of 100 K, with a rough coefficient of 10⁻⁴ per kelvin for the film permittivity, changes it by −0.003 nm.

The first two exceed U − L; the third does not.

The linear, insulating model must also survive the applied voltage. With 1 V across the dielectric and wide columns, the oxide drop is t/(t + sᵢ) volts. The oxide fields are

1/1.390 = 0.719 V/nm = 7.19 MV/cm below k₁,
1/1.195 = 0.837 V/nm = 8.37 MV/cm below k₂.

These are below a rough breakdown field of 10 MV/cm, but not far below. The film fields, 1.40 and 0.82 MV/cm, are well under a rough 4 MV/cm. All four values hold away from the column walls. On the line where a wall meets the oxide the field of the model diverges weakly, as r^(−0.07), but at a height of 0.1 nm above the oxide the largest film field is still only about 1.5 MV/cm, and at 0.1 nm or more from the line in any direction about 1.7 MV/cm; the oxide field reaches about 8.8 MV/cm at 0.01 nm from the line.

Direct tunnelling can be sized from the transmission exp(−2∫κ dz), with κ = √(2mB) for a barrier B and tunnelling mass m. Take rough barriers of 3.1 eV in the oxide and 1.5 eV in the film, lowered along the path by the applied voltage, and masses of 0.5 and 0.2 electron masses. The exponents are then about 19 for both kinds of column. If all the charge on the silicon side tries the barrier at a rough rate of 5 × 10¹³ per second, the leakage is of order 1 A/cm², a few per cent of the displacement current amplitude for an alternating voltage of 1 V amplitude at 1 MHz. Each unit in the exponent changes this by a factor e, and the inputs are uncertain by several units. The estimate places the electrons at the band edge; a lowest subband about 0.3 eV higher cuts the exponents to about 16 and raises the leakage to the size of the displacement current. A film mass of 0.1 or 0.4 instead of 0.2 gives about 6 or 0.04 A/cm², and a film barrier of 2.0 eV gives about 0.06 A/cm². Combinations of such changes span roughly 10⁻³ to 10² A/cm², so the estimate does not establish that leakage is negligible at this voltage and frequency. A capacitance is moreover measured with a small signal on a bias, where the ratio that counts is (dI/dV)/(ωC). In the same model ln I rises by about 7 per volt at 1 V, so this ratio is about 0.3 already for electrons at the band edge, and about 7 with the subband held 0.3 eV higher.

The answer to (c) is therefore no. The 0.025 nm between the bounds measures one kind of ignorance, that of the lateral arrangement of columns whose permittivities, area fractions and thicknesses are known. In a real stack, the permittivity of the interlayer can shift the EOT by far more, and the correction for the charge depth in silicon, which separates the EOT from the measured capacitance, is itself about thirteen times the distance between the bounds.

Numbers as computed

```
SiO2: thickness 1.0 nm, relative permittivity 3.9
film: thickness 2.0 nm, permittivities 20, 40
area-mean film permittivity: 30.0
film share of EOT, k=20 and k=40: 0.390, 0.195 nm
separate column EOT, k=20 and k=40: 1.390, 1.195 nm
EOT, full lateral coupling: 1.2600 nm = 12.600 angstrom
EOT, no lateral coupling: 1.285145 nm = 12.851 angstrom
bracket width: 0.02515 nm
capacitance, full coupling: 2.7406 uF/cm2
capacitance, no coupling: 2.6870 uF/cm2
best trial oxide drop at 1 V, full coupling: 0.7937 V
best trial flux fraction in k=20 column: 0.4623
column width    0.1 nm: EOT from 1.260381 to 1.260385 nm
column width    0.5 nm: EOT from 1.261915 to 1.261919 nm
column width    1.0 nm: EOT from 1.263830 to 1.263834 nm
column width    2.0 nm: EOT from 1.267560 to 1.267564 nm
column width    5.0 nm: EOT from 1.275466 to 1.275470 nm
column width   10.0 nm: EOT from 1.280161 to 1.280163 nm
column width   20.0 nm: EOT from 1.282647 to 1.282649 nm
column width 1000.0 nm: EOT from 1.285095 to 1.285095 nm
largest numerical enclosure gap: 4.44e-06 nm
irregular columns: EOT from 1.27144 to 1.27147 nm
5 nm columns, lateral k x3: 1.27083 to 1.27083 nm
horizontal laminate (not columns): EOT 1.2925 nm
voltage for neglected effects: 1.0 V
oxide field, wide k=20 and k=40: 7.19, 8.37 MV/cm
film field, wide k=20 and k=40: 1.40, 0.82 MV/cm
rough breakdown inputs, oxide and film: 10, 4 MV/cm
rough barriers, oxide and film: 3.1, 1.5 eV
rough tunnel masses, oxide and film: 0.5, 0.2 m_e
rough attempt rate: 5e+13 1/s
tunnel exponents, k=20 and k=40: 19.3, 18.8
rough leakage current: 7.3e-01 A/cm2
leakage/displacement current at 1 MHz: 4.3e-02
rough silicon charge depth: 1.0 nm, permittivity 11.7
EOT added by silicon charge depth: 0.333 nm
limits including silicon: 1.5933, 1.6200 nm
coupled EOT shift, both film k 10% lower: +0.0289 nm
coupled EOT shift, interlayer k=5: -0.2200 nm
rough film k temperature coefficient: 1e-04 1/K
coupled EOT shift, 100 K warmer: -0.0026 nm
```
